# Strain Relaxation and the Choice Between Tetragonal and Rhombohedral Ferroelectric Phases: a numerical check

```python
"""Strain elimination in a cubic soft-mode energy.

Result under test: minimizing over homogeneous strain at zero stress gives
  E = kappa u^2 + alpha' u^4 + gamma' P,  P = ux^2 uy^2 + uy^2 uz^2 + uz^2 ux^2
  alpha' = alpha - (C^2/B + 4 nut^2/mut)/24
  gamma' = gamma + (nut^2/mut - nur^2/mur)/2
and, for kappa < 0 and a bounded quartic form, a tetragonal ground state if
gamma' > 0 and a rhombohedral one if gamma' < 0.
Symbols: u soft-mode amplitude (Angstrom); e1..e6 Voigt strains (e4 = 2 e_yz);
B = B11+2 B12, mut = (B11-B12)/2, mur = B44 (eV per cell);
C = B1xx+2 B1yy, nut = (B1xx-B1yy)/2, nur = B4yz (eV/Angstrom^2).
"""
import itertools
import numpy as np
import sympy as sp
from scipy.optimize import minimize, root

rng = np.random.default_rng(7)
U = sp.symbols('ux uy uz', real=True)
S = sp.symbols('e1:7', real=True)
PAR = sp.symbols('kappa alpha gamma B11 B12 B44 B1xx B1yy B4yz', real=True)
ka, al, ga, b11, b12, b44, bxx, byy, byz = PAR
ux, uy, uz = U
e1, e2, e3, e4, e5, e6 = S
u2 = ux**2 + uy**2 + uz**2
P = ux**2*uy**2 + uy**2*uz**2 + uz**2*ux**2
half = sp.Rational(1, 2)
E = (ka*u2 + al*u2**2 + ga*P
     + half*b11*(e1**2 + e2**2 + e3**2) + b12*(e1*e2 + e2*e3 + e3*e1)
     + half*b44*(e4**2 + e5**2 + e6**2)
     + half*bxx*(e1*ux**2 + e2*uy**2 + e3*uz**2)
     + half*byy*(e1*(uy**2 + uz**2) + e2*(uz**2 + ux**2) + e3*(ux**2 + uy**2))
     + byz*(e4*uy*uz + e5*uz*ux + e6*ux*uy))


def reduced(p):
    """Derived formulas for alpha' and gamma'."""
    k, a, g, c11, c12, c44, gxx, gyy, gyz = p
    bulk, mut = c11 + 2*c12, (c11 - c12)/2
    vol, nut = gxx + 2*gyy, (gxx - gyy)/2
    return (a - (vol**2/bulk + 4*nut**2/mut)/24,
            g + (nut**2/mut - gyz**2/c44)/2)


# Symbolic elimination of strain from the stationarity conditions
sol = sp.solve([sp.diff(E, s) for s in S], S, dict=True)[0]
ap_sym, gp_sym = reduced(PAR)
E_rel = E.subs(sol)
assert sp.simplify(E_rel - (ka*u2 + ap_sym*u2**2 + gp_sym*P)) == 0
e1_formula = (-(bxx + 2*byy)*u2/(6*(b11 + 2*b12))
              - (bxx - byy)/2*(ux**2 - u2/3)/(b11 - b12))
assert sp.simplify(sol[e1] - e1_formula) == 0
assert sp.simplify(sol[e4] + byz*uy*uz/b44) == 0

X = list(U) + list(S)
grad_sym = [sp.diff(E, v) for v in X]
f_energy = sp.lambdify([X, PAR], E)
f_grad = sp.lambdify([X, PAR], grad_sym)
f_hess = sp.lambdify([X, PAR], [[sp.diff(g, v) for v in X] for g in grad_sym])


def energy(x, p):
    return float(f_energy(list(x), p))


def grad(x, p):
    return np.array(f_grad(list(x), p), float)


def hess(x, p):
    return np.array(f_hess(list(x), p), float)


def relax(u, p):
    """Append the strain that zeroes the stress at fixed u."""
    x = np.concatenate([u, np.zeros(6)])
    x[3:] = -np.linalg.solve(hess(x, p)[3:, 3:], grad(x, p)[3:])
    return x


# Round model parameters (kappa, alpha, gamma, B11, B12, B44, B1xx, B1yy, B4yz)
p1 = (-0.6, 12.0, -4.0, 120.0, 45.0, 50.0, -60.0, -10.0, -10.0)
p2 = p1[:8] + (-25.0,)

# Cubic group: invariance of the energy and number of independent invariants
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        group.append(np.diag(signs) @ np.eye(3)[list(perm)])
x0 = np.concatenate([rng.normal(size=3), rng.normal(size=6)])
a1, a2, a3, a4, a5, a6 = x0[3:]
strain = np.array([[a1, a6/2, a5/2], [a6/2, a2, a4/2], [a5/2, a4/2, a3]])
counts = np.zeros(3)
for g in group:
    t = g @ strain @ g.T
    voigt = [t[0, 0], t[1, 1], t[2, 2], 2*t[1, 2], 2*t[0, 2], 2*t[0, 1]]
    assert np.isclose(energy(np.concatenate([g @ x0[:3], voigt]), p1),
                      energy(x0, p1), rtol=1e-11)
    tr = [np.trace(np.linalg.matrix_power(g, n)) for n in range(5)]
    h = [1.0]
    for n in range(1, 5):
        h.append(sum(tr[i]*h[n - i] for i in range(1, n + 1))/n)
    sym2_of_square = (tr[2]**2 + tr[4])/2
    counts += [h[4], (h[2]**2 + sym2_of_square)/2, h[2]**2]
counts /= len(group)
assert np.allclose(counts, [2, 3, 3])

# Range of P/u^4 over directions
dirs = rng.normal(size=(20000, 3))
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
ratio = (1 - np.sum(dirs**4, axis=1))/2
assert ratio.min() >= 0 and ratio.max() <= 1/3 + 1e-12
assert ratio.min() < 0.01 and ratio.max() > 0.33

AXES = {'100': np.array([1., 0, 0]),
        '110': np.array([1., 1, 0])/np.sqrt(2),
        '111': np.array([1., 1, 1])/np.sqrt(3)}
PVAL = {'100': 0.0, '110': 0.25, '111': 1/3}


def well(k, a, g, name):
    """Formula for amplitude and energy of a well along one axis."""
    q = a + g*PVAL[name]
    return np.sqrt(-k/(2*q)), -k**2/(4*q)


def ground_state(p, clamped=False):
    """Lowest minimum found from random starts, in 3 or 9 variables."""
    n = 3 if clamped else 9

    def pad(y):
        return np.concatenate([y, np.zeros(9 - n)])
    best = None
    for _ in range(8):
        y = np.zeros(n)
        y[:3] = rng.normal(size=3)*0.2
        y = minimize(lambda z: energy(pad(z), p), y, method='BFGS',
                     jac=lambda z: grad(pad(z), p)[:n],
                     options={'gtol': 1e-9}).x
        for _ in range(4):
            y = y - np.linalg.solve(hess(pad(y), p)[:n, :n],
                                    grad(pad(y), p)[:n])
        if best is None or energy(pad(y), p) < energy(pad(best), p):
            best = y
    assert np.linalg.eigvalsh(hess(pad(best), p)[:n, :n]).min() > 0
    return pad(best), energy(pad(best), p)


def axis_of(u):
    c = np.sort(np.abs(u))[::-1]/np.linalg.norm(u)
    for name, d in AXES.items():
        if np.allclose(c, d, atol=1e-5):
            return name
    return 'other'


# Full minimization against the criterion, including both sides of threshold
nut, mut = (p1[6] - p1[7])/2, (p1[3] - p1[4])/2
nur_crit = np.sqrt(p1[5]*(2*p1[2] + nut**2/mut))
for p in (p1, p2, p1[:8] + (-0.9*nur_crit,), p1[:8] + (-1.1*nur_crit,)):
    a, g = reduced(p)
    assert a > 0 and a + g/3 > 0
    expected = '100' if g > 0 else '111'
    x, en = ground_state(p)
    amp, depth = well(p[0], a, g, expected)
    assert axis_of(x[:3]) == expected
    assert abs(np.linalg.norm(x[:3]) - amp) < 1e-7 and abs(en - depth) < 1e-10
xc, ec = ground_state(p1, clamped=True)
assert axis_of(xc[:3]) == '111'
assert abs(ec - well(p1[0], p1[1], p1[2], '111')[1]) < 1e-10

# Curvatures of the strain-relaxed energy at the stationary points
curvatures = {}
for label, p in (('1', p1), ('2', p2)):
    a, g = reduced(p)
    for name, d in AXES.items():
        amp = well(p[0], a, g, name)[0]
        x = relax(amp*d, p)
        assert np.abs(grad(x, p)).max() < 1e-12
        H = hess(x, p)
        schur = H[:3, :3] - H[:3, 3:] @ np.linalg.solve(H[3:, 3:], H[3:, :3])
        formula = {'100': [2*g, 2*g], '110': [-2*g, g],
                   '111': [-4*g/3, -4*g/3]}[name]
        formula = sorted([c*amp**2 for c in formula] + [-4*p[0]])
        eig = np.linalg.eigvalsh(schur)
        assert np.allclose(eig, formula, atol=1e-10)
        assert np.sum(np.linalg.eigvalsh(H) < 0) == np.sum(eig < 0)
        curvatures[label, name] = eig

# Stationary points located from random starts: nonzero |u_i| are equal
kinds = set()
for _ in range(200):
    r = root(lambda u: grad(relax(u, p1), p1)[:3], rng.normal(size=3)*0.2,
             tol=1e-12)
    if np.abs(r.fun).max() < 1e-10:
        c = np.abs(r.x)
        c = c[c > 1e-5]
        assert len(c) == 0 or np.ptp(c) < 1e-6
        kinds.add(len(c))
assert kinds == {0, 1, 2, 3}

# Partial relaxation: contribution of each strain type to the anisotropy
I6 = np.eye(6)
volume = np.array([[1., 1, 1, 0, 0, 0]]).T
tetragonal = np.array([[1., -1, 0, 0, 0, 0], [1., 1, -2, 0, 0, 0]]).T
shear = I6[:, 3:]


def anisotropy(p, V):
    quartic = {}
    for name in ('100', '111'):
        x = np.concatenate([AXES[name], np.zeros(6)])
        f = V.T @ grad(x, p)[3:]
        K = V.T @ hess(x, p)[3:, 3:] @ V
        quartic[name] = energy(x, p) - p[0] - f @ np.linalg.solve(K, f)/2
    return 3*(quartic['111'] - quartic['100'])


g_vol, g_tet, g_she = [anisotropy(p1, V) for V in (volume, tetragonal, shear)]
assert np.isclose(g_vol, p1[2])
assert np.isclose(g_tet, p1[2] + nut**2/(2*mut)) and g_tet > p1[2]
assert np.isclose(g_she, p1[2] - p1[8]**2/(2*p1[5])) and g_she < p1[2]
assert np.isclose(anisotropy(p1, I6), reduced(p1)[1])

# Omitted higher terms change the relaxed energy at sixth order in u
extra = (300*(e1**3 + e2**3 + e3**3) + 100*(e1**2 + e2**2 + e3**2)*u2
         + 50*(e1 + e2 + e3)*u2**2)
E_ext = E.subs(dict(zip(PAR, p1))) + extra
ge = [sp.diff(E_ext, s) for s in S]
ext_e = sp.lambdify([X], E_ext)
ext_g = sp.lambdify([X], ge)
ext_h = sp.lambdify([X], [[sp.diff(g, s) for s in S] for g in ge])


def truncation_error(size):
    d = np.array([1.0, 0.5, 0.3])
    x = relax(size*d/np.linalg.norm(d), p1)
    base = energy(x, p1)
    for _ in range(8):
        x[3:] -= np.linalg.solve(np.array(ext_h(list(x)), float),
                                 np.array(ext_g(list(x)), float))
    return float(ext_e(list(x))) - base


trunc_ratio = truncation_error(0.04)/truncation_error(0.02)
# Tolerance allows for the next (eighth-order) term at these finite amplitudes
assert abs(trunc_ratio/64 - 1) < 0.03

# Clamped form bounded, relaxed form unbounded when alpha is too small
p3 = (p1[0], 3.0) + p1[2:]
assert p3[1] > 0 and p3[1] + p3[2]/3 > 0 and reduced(p3)[0] < 0
deep = [energy(relax(s*AXES['100'], p3), p3) for s in (1.5, 3.0, 6.0)]
assert 0 > deep[0] > deep[1] > deep[2]

# Printed results
names = ['kappa', 'alpha', 'gamma', 'B11', 'B12', 'B44', 'B1xx', 'B1yy', 'B4yz']
units = ['eV/A^2', 'eV/A^4', 'eV/A^4'] + ['eV']*3 + ['eV/A^2']*3
for n, v, unit in zip(names, p1, units):
    print(f'{n} = {v:.1f} {unit}')
print(f'B = {p1[3]+2*p1[4]:.1f} eV, mu_t = {mut:.1f} eV, mu_r = {p1[5]:.1f} eV')
print(f'C = {p1[6]+2*p1[7]:.1f}, nu_t = {nut:.1f}, nu_r = {p1[8]:.1f} eV/A^2')
print('invariants quartic, elastic, coupling:', *np.rint(counts).astype(int))
a, g = reduced(p1)
print(f"crystal 1: alpha' = {a:.4f}, gamma' = {g:.4f} eV/A^4")
print(f"crystal 1: alpha'+gamma'/3 = {a+g/3:.4f} eV/A^4")
print(f'gamma, volume strain only = {g_vol:.4f} eV/A^4')
print(f'gamma, tetragonal strain only = {g_tet:.4f} eV/A^4')
print(f'gamma, shear strain only = {g_she:.4f} eV/A^4')
for name in AXES:
    amp, depth = well(p1[0], p1[1], p1[2], name)
    print(f'clamped [{name}]: u = {amp:.4f} A, E = {1000*depth:.3f} meV')
for label, p in (('1', p1), ('2', p2)):
    a, g = reduced(p)
    if label == '2':
        print(f'crystal 2: nu_r = {p[8]:.1f} eV/A^2, other inputs unchanged')
        print(f"crystal 2: alpha' = {a:.4f}, gamma' = {g:.4f} eV/A^4")
        print(f"crystal 2: alpha'+gamma'/3 = {a+g/3:.4f} eV/A^4")
    for name, d in AXES.items():
        amp, depth = well(p[0], a, g, name)
        print(f'relaxed {label} [{name}]: u = {amp:.4f} A, '
              f'E = {1000*depth:.3f} meV')
        print('  curvatures:', *[f'{c:.4f}' for c in curvatures[label, name]],
              'eV/A^2')
xt = relax(well(p1[0], *reduced(p1), '100')[0]*AXES['100'], p1)
print(f'crystal 1 [100]: eta1 = {100*xt[3]:.4f} %, eta2 = eta3 = '
      f'{100*xt[4]:.4f} %')
print(f'crystal 1 [100]: c/a = {(1+xt[3])/(1+xt[4]):.5f}')
xr = relax(well(p2[0], *reduced(p2), '111')[0]*AXES['111'], p2)
print(f'crystal 2 [111]: eta1 = {100*xr[3]:.4f} %, eta4 = {100*xr[6]:.4f} %')
print(f'crystal 2 [111]: cell angle = {90-np.degrees(xr[6]):.4f} degrees '
      '(linear in strain)')
print(f"critical |nu_r| for gamma' = 0: {nur_crit:.4f} eV/A^2")
print(f'truncation error ratio on halving u = {trunc_ratio:.3f}')
print(f"unbounded case: alpha = {p3[1]:.1f}, alpha' = {reduced(p3)[0]:.4f} "
      'eV/A^4')
print('OK')
```

It prints:

```
kappa = -0.6 eV/A^2
alpha = 12.0 eV/A^4
gamma = -4.0 eV/A^4
B11 = 120.0 eV
B12 = 45.0 eV
B44 = 50.0 eV
B1xx = -60.0 eV/A^2
B1yy = -10.0 eV/A^2
B4yz = -10.0 eV/A^2
B = 210.0 eV, mu_t = 37.5 eV, mu_r = 50.0 eV
C = -80.0, nu_t = -25.0, nu_r = -10.0 eV/A^2
invariants quartic, elastic, coupling: 2 3 3
crystal 1: alpha' = 7.9524, gamma' = 3.3333 eV/A^4
crystal 1: alpha'+gamma'/3 = 9.0635 eV/A^4
gamma, volume strain only = -4.0000 eV/A^4
gamma, tetragonal strain only = 4.3333 eV/A^4
gamma, shear strain only = -5.0000 eV/A^4
clamped [100]: u = 0.1581 A, E = -7.500 meV
clamped [110]: u = 0.1651 A, E = -8.182 meV
clamped [111]: u = 0.1677 A, E = -8.438 meV
relaxed 1 [100]: u = 0.1942 A, E = -11.317 meV
  curvatures: 0.2515 0.2515 2.4000 eV/A^2
relaxed 1 [110]: u = 0.1848 A, E = -10.244 meV
  curvatures: -0.2276 0.1138 2.4000 eV/A^2
relaxed 1 [111]: u = 0.1819 A, E = -9.930 meV
  curvatures: -0.1471 -0.1471 2.4000 eV/A^2
crystal 2: nu_r = -25.0 eV/A^2, other inputs unchanged
crystal 2: alpha' = 7.9524, gamma' = -1.9167 eV/A^4
crystal 2: alpha'+gamma'/3 = 7.3135 eV/A^4
relaxed 2 [100]: u = 0.1942 A, E = -11.317 meV
  curvatures: -0.1446 -0.1446 2.4000 eV/A^2
relaxed 2 [110]: u = 0.2004 A, E = -12.043 meV
  curvatures: -0.0769 0.1539 2.4000 eV/A^2
relaxed 2 [111]: u = 0.2025 A, E = -12.306 meV
  curvatures: 0.1048 0.1048 2.4000 eV/A^2
crystal 1 [100]: eta1 = 1.0778 %, eta2 = eta3 = -0.1796 %
crystal 1 [100]: c/a = 1.01260
crystal 2 [111]: eta1 = 0.2604 %, eta4 = 0.6837 %
crystal 2 [111]: cell angle = 89.6083 degrees (linear in strain)
critical |nu_r| for gamma' = 0: 20.8167 eV/A^2
truncation error ratio on halving u = 63.682
unbounded case: alpha = 3.0, alpha' = -1.0476 eV/A^4
OK
```
